Nix's yield stress of a thin film from dislocation line energy

**1. Definitions and conventions**

A film of thickness h is bonded to a thick substrate. Its upper surface is free, and its unit normal is n. The film carries an equal biaxial stress σ, taken positive:

σ_ij = σ(δ_ij − n_i n_j).

A threading dislocation runs through the film from surface to interface. It has Burgers vector **b** of length b and glides on a plane with unit normal m. As it advances, it is taken to leave a straight dislocation exactly at the interface; part 9 estimates what changes if the line stays slightly above it. The angles are

cos φ = |n·m|, cos λ = |**b**·n|/b,

so φ is the angle between slip plane and film plane. The interface line is the intersection of these planes. The part of **b** along it is the screw part b_s. The part normal to it, within the slip plane, is the edge part b_e.

Subscripts f and s on moduli mean film and substrate. The shear modulus is μ and Poisson's ratio is ν. Both media are linear and isotropic, and h ≫ b. The thread glides slowly and steadily, without lattice friction, and meets no grain boundaries or other dislocations. The stress sought is the threshold at which an existing thread can begin to lay down interface line. It is not the whole flow stress of a film.

**2. Work done by the film stress**

In steady glide the thread keeps its shape, so its own energy does not change. Each unit of advance adds one unit length of interface line, of energy W, and releases the work done by σ. The energy of the step left on the free surface is neglected; part 9 estimates its size.

The shear stress resolved on the slip plane along **b** is

τ = (**b**/b)·σ·m = (σ/b)[**b**·m − (**b**·n)(n·m)].

Glide requires **b**·m = 0. Hence |τ| = σ cos φ cos λ, and the thread moves in the sense that makes the work positive. The film height h corresponds to a length h/sin φ in the slip plane, which is also the area swept per unit advance. The work per unit advance is therefore

|τ| b h/sin φ = σ b h cos φ cos λ/sin φ.

The slip plane rises at angle φ, so b cos λ = b_e sin φ. The in-plane component of **b** normal to the line is

b_m = b_e cos φ = b cos φ cos λ/sin φ,

and the work becomes σ h b_m.

The film's stored energy gives the same answer. Parallel lines at a large spacing p relax the mean film strain by b_m/p. To first order this lowers the energy per area by h σ b_m/p. One line serves a width p, so it releases σ h b_m. There is no factor ½, because σ exists before the line is made. The factor ½ appears below in W, where the line's stress grows with its own displacement jump.

**3. Screw part at the interface**

Use polar coordinates r, θ about the line, with film at 0 < θ < π. The displacement along the line is w = A_f θ in the film and A_s θ in the substrate. The shear stress is μA/r in each. Continuity of traction and a total jump b_s require

μ_f A_f = μ_s A_s, π(A_f + A_s) = b_s.

Thus A_f = b_s μ_s/[π(μ_f + μ_s)], and the stress is

μ_f A_f/r = K_s b_s/(2πr), K_s = 2μ_f μ_s/(μ_f + μ_s).

**4. Edge part at the interface**

Let z = x + iy, with the interface at y = 0. A bar denotes the complex conjugate, and κ = 3 − 4ν. Take two analytic functions Ω and ω in each medium and set

2μ(u + iv) = κΩ − z Ω̄′ − ω̄.

This solves plane-strain elasticity. Differentiation with respect to z and z̄, followed by Hooke's law, gives

S ≡ σ_xx + σ_yy = 2(Ω′ + Ω̄′),
Q ≡ σ_xx − σ_yy + 2iσ_xy = −2(zΩ̄″ + ω̄′).

Equilibrium reads ∂S/∂z̄ + ∂Q/∂z = 0, and it holds because the terms are 2Ω̄″ and −2Ω̄″. The traction on a surface with complex unit normal N is (SN + QN̄)/2. For a path element dz with N ds = i dz, the force is

i(S dz − Q dz̄)/2 = i dP, P = Ω + zΩ̄′ + ω̄.

For a dislocation at the origin take Ω = a ln z and ω̄ = C(ln r − iθ) in each medium. On the interface,

P = (a + C) ln r + iθ(a − C) + const,
2(u + iv) = [(κa − C) ln r + iθ(κa + C) + const]/μ.

The constants are equal on the two halves of the interface, so a rigid shift and a constant added to P remove their mismatch. Four conditions remain.

(i) Traction is continuous: a_f + C_f = a_s + C_s ≡ p₀.

(ii) The core carries no net force: a_f − C_f = −(a_s − C_s) ≡ q.

These give a_f = C_s = (p₀ + q)/2 and C_f = a_s = (p₀ − q)/2.

(iii) The ln r part of displacement is continuous:

[(κ_f − 1)p₀ + (κ_f + 1)q]/μ_f = [(κ_s − 1)p₀ − (κ_s + 1)q]/μ_s.

Define c = (κ + 1)/μ = 4(1 − ν)/μ and

D = [(κ_f − 1)/μ_f − (κ_s − 1)/μ_s]/(c_f + c_s).

Then q = −D p₀.

(iv) The displacement jump is B = b_x + i b_y, with |B| = b_e:

iπ[(κ_f a_f + C_f)/μ_f + (κ_s a_s + C_s)/μ_s] = 2B.

The bracket equals ½(c_f + c_s)(p₀ + Dq) = ½(c_f + c_s)(1 − D²)p₀. Hence

p₀ = 4B/[iπ(c_f + c_s)(1 − D²)].

The interface traction at x > 0 is i dP/dx = i p₀/x, or

K_e B/(2πx), K_e = 8/[(c_f + c_s)(1 − D²)].

It is parallel to B. For identical media K_e = μ/(1 − ν). For equal Poisson ratios but different shear moduli, K_e = K_s/[(1 − ν)(1 − D²)].

In isotropic media the edge and screw fields do no work on each other here. The work density on the cut is thus K b²/(2πr), where

K b² = K_e b_e² + K_s b_s².

**5. Why the energy is a logarithm of thickness**

The density found on the interface also holds on a cut along the slip plane. Consider the energy between two circles around the core. It is half the work on the cut plus half the work on the circles. The force on each angular element is the same on both circles, because traction falls as 1/r. The displacement differs between them by one constant vector. The net force is zero, so the circle terms cancel. The energy cannot depend on where the cut is drawn, so neither can the coefficient K.

Now restore the free surface. Outside the core, h is the only length in the elastic problem. The work density at distance s up the slip plane must have the form (b²/h)G(s/h). Near the core it must reduce to the result above, so G(t) → K/(2πt) as t → 0. With a core radius r₀,

W = ½b² ∫ G(t) dt, from t = r₀/h to t = 1/sin φ.

Separating the 1/t part leaves a finite integral:

W = (K b²/4π)[ln(h/r₀) + const].

The constant depends on geometry, the modulus ratio and the Poisson ratios. For h ≫ r₀ the work of tractions on the core surface and the energy inside the core are both independent of h; together they are called the core energy here. The constant and the core energy go into a dimensionless number β:

W = (K b²/4π) ln(βh/b).

**6. The constant for a screw line**

For the screw part the constant follows from images. Put a screw of strength 1 in the film, near the interface. Represent the film field by the source plus an image of strength g at the mirror point, and the substrate field by a source of strength k at the original point. Continuity of the shear traction on the interface and of the shear strain along it gives

μ_f(1 + g) = μ_s k, 1 − g = k,

so g = (μ_s − μ_f)/(μ_s + μ_f). A free surface corresponds to μ_s = 0, with image strength −1.

Let the source approach the interface. Source and first image merge into strength 1 + g, and μ_f(1 + g) = K_s, as in part 3. Repeated reflection then places relative strengths (−g)ⁿ at height −2nh and −(−g)ⁿ at height (2n + 2)h, with n = 0, 1, 2, … and the interface at height zero. On a vertical cut the stress is

(K_s b_s/2π) Σ (−g)ⁿ {1/(s + 2nh) + 1/[(2n + 2)h − s]}.

Integrate from r₀ to h. The n = 0 term gives ln(h/r₀) + ln 2, up to terms of relative size r₀/h. Each later term gives

ln[(2n + 1)/(2n)] + ln[(2n + 2)/(2n + 1)] = ln(1 + 1/n).

The screw energy is therefore

W_s = (K_s b_s²/4π)[ln(2h/r₀) + Σ_{n≥1}(−g)ⁿ ln(1 + 1/n)].

In a uniform medium g = 0 and only ln(2h/r₀) remains. A stiffer substrate has g > 0. The sum then alternates with shrinking terms and starts negative, so it lowers β, although K_s itself rises.

**7. The yield stress**

The total energy changes by W − σhb_m per unit advance. The threshold is σ_Y = W/(hb_m), or

σ_Y = [sin φ/(cos φ cos λ)] [K b/(4πh)] ln(βh/b).

Nix's usual form sets K = 2μ_fμ_s/[(1 − ν)(μ_f + μ_s)]. It treats the whole Burgers vector as edge, uses one Poisson ratio and drops D².

At fixed β the local thickness exponent is

d ln σ_Y/d ln h = −1 + 1/ln(βh/b).

The decrease is slower than 1/h, and approaches 1/h slowly as h/b grows. The formula has a maximum at βh/b = e, but there h is comparable to b and the continuum argument has failed. Read at fixed σ, the same equation gives a critical thickness: on the branch h ≫ b, threads in thicker films can advance and those in thinner films cannot.

**8. Aluminium on silicon**

Take a (111)-textured aluminium film with h = 500 nm, as in a chip interconnect layer, directly on silicon. The material constants are rough typical values. Averaging the cubic elastic constants (Voigt average) gives μ_f = 26.5 GPa, ν_f = 0.345, μ_s = 68.4 GPa and ν_s = 0.217. The Burgers vector has b = 0.2864 nm, and β = 2 is chosen. Digits beyond the second in these inputs serve only to let the arithmetic be followed.

For n = (1,1,1)/√3, m = (−1,1,1)/√3 and **b** along (1,1,0),

cos φ = 1/3, sin φ = 0.9428, cos λ = 0.8165.

The geometric factor is 0.9428/(0.3333 × 0.8165) = 3.464, and b_m = 0.08267 nm. The line is a 60° dislocation, with b_e² = ¾b² and b_s² = ¼b². Thus

K = ¾(55.43) + ¼(38.20) = 51.12 GPa.

With ln(2 × 500/0.2864) = 8.158, the line energy is

W = 51.12 × 0.2864² × 8.158/(4π) = 2.72 nJ/m,

because 1 GPa nm² = 1 nJ/m. The threshold is

σ_Y = W/(hb_m) = 2.722/(500 × 0.08267) GPa ≈ 66 MPa.

Nix's usual K, with the film's Poisson ratio, is 58.3 GPa and gives 75 MPa, 14% above this result. About 5% is the net effect of using ν_f for both media and dropping D²; the rest comes from treating the screw part as edge.

The local exponent is −0.88. With β fixed, σ_Y is 264 MPa at 100 nm and 36 MPa at 1000 nm, a ratio of 7.4 rather than 10.

A (001) film has cos φ = 1/√3 and cos λ = 1/√2 for its active systems, so its geometric factor is 2. Its interface lines are also 60° dislocations. With K, β and h held fixed, its threshold is 2/3.464 = 0.58 times the (111) value, about 38 MPa.

Aluminium contracts more than silicon on cooling, by 20.4 × 10⁻⁶ per kelvin. In the isotropic average, the film's biaxial modulus is 2μ_f(1 + ν_f)/(1 − ν_f) = 108.8 GPa. Starting without stress, the film reaches the threshold after cooling by

0.06585/(108.8 × 20.4 × 10⁻⁶) ≈ 30 K.

With the same cubic constants, the biaxial modulus of a (111) film is 6C₄₄(C₁₁ + 2C₁₂)/(C₁₁ + 2C₁₂ + 4C₄₄) = 114 GPa, which gives 28 K instead.

**9. How uncertain is the threshold?**

With core radius b and the core energy left out, the calculated β is 1.56 for a screw line in aluminium on silicon. It is 1.45 for the 60° line in a uniform medium with aluminium's constants, with the cut along the slip plane. Another cut gives a different number, because it changes the core-surface work that is left out. A smaller core radius raises β. Between β = 1 and β = 8 the threshold runs from 60 to 77 MPa.

Elastic anisotropy can be bracketed. For a given displacement jump, the elastic energy is a minimum over displacement fields, so it cannot fall when the medium is stiffened. Replacing each cubic crystal by isotropic media with the same bulk modulus and its smallest or largest shear modulus therefore bounds K. At β = 2 the corresponding thresholds are 57 and 71 MPa.

The position of the line also matters. Silicon is stiffer than aluminium and repels the line, which can therefore rest inside the film at a small height d. For a line wholly in aluminium the energy factor is K_Al = ¾(40.46) + ¼(26.5) = 37.0 GPa. A line at height d has this factor out to a distance of about d, and K only beyond it. It saves an energy of about (K − K_Al)(b²/4π) ln(d/b), but gives up the work σdb_m. At σ = σ_Y the balance is best at d = (K − K_Al)b²/(4πσb_m) ≈ 17 nm. The saving is then about 14% of W and the lost work about 3%. A line free to stand off thus has a threshold roughly 10 to 15% lower; the estimate omits constants of order one beside the logarithm. The values in part 8 are for a line held at the interface.

Warming by 100 K lowers aluminium's modulus by roughly 5%, and lowers K by no more than that if silicon softens no faster. Once the film's work is counted, each length b of new line costs 4.9 eV × (1 − σ/σ_Y) below the threshold. At 90% of the threshold this is 0.49 eV, against kT = 0.026 eV at 300 K, so thermal energy adds little line there. The two become comparable only within about 1% of the threshold.

The thread also leaves a step of height b cos λ = 0.234 nm on the free surface. Counted as new surface with an assumed energy of 1 J/m², it would add 0.23 nJ/m, about 9% of W. The values of σ_Y given here leave it out. Thermally assisted passage of obstacles and diffusional creep are separate processes outside this model.

**10. The real interconnect film**

A real aluminium film can carry a stress above this ideal threshold. It can contain grain boundaries, and can have a native oxide on top and a silica layer below. If silica replaced the whole substrate, and the line kept a compact core at the interface instead of spreading, σ_Y would be 47 MPa; a thin silica layer on silicon is an intermediate case. An unsheared 4 nm top oxide forces the thread to leave a second line. Estimating its energy with the oxide thickness in the logarithm adds about 26 MPa.

Grain boundaries can matter more. In a columnar grain of width d, a loop also leaves two side lines of length h/sin φ. If their energy per length equals W, the threshold rises by the fraction

2h/(d sin φ) = 2 × 500/(1000 × 0.9428) = 1.06

for d = 1000 nm. This would double σ_Y to about 136 MPa, which is probably too high. The side lines lie in aluminium at 30° to **b**, so their energy factor is ¼(40.46) + ¾(26.5) = 30.0 GPa instead of 51.1 GPa. With the same logarithm the fraction is 0.62 and σ_Y is about 107 MPa. The boundary may also absorb the side lines, which would change the estimate again.

The assumption of an isolated line fails soon after yielding. Suppose the film cooled by 300 K from zero stress, and the stress stayed at σ_Y once it had reached that value. With the room-temperature expansion difference and moduli kept over the whole range, which is only a rough guide, the plastic strain would be 0.612% − 0.061% ≈ 0.55%. A single parallel family of lines that relaxes this strain in the direction normal to the lines would have spacing 0.08267/0.00552 ≈ 15 nm. Three equal families at 60° to one another, as a (111) film allows, relax it equally in every in-plane direction, with 1.5 times that spacing in each family. This holds provided the in-plane shears from their screw parts cancel, as they do when the families are related by the threefold axis or when each family holds both screw senses equally. Both spacings are far below h. The single family serves only to count lines, since it cannot hold the stress along its own lines at σ_Y. For the three families, about 12 K of cooling past yield brings the spacing down to h. After that the lines are no longer isolated. In a dense regular array their fields nearly cancel above a height of about one spacing, apart from the mean relaxation of the film. What remains acts on a further line near the interface and depends on where in the gap that line lies. The threshold of an isolated line then no longer applies exactly, and the constant flow stress assumed above serves only to estimate the spacing. Blocking of threads by lines that cross their path is a further effect, not estimated here. The value of 66 MPa describes the first isolated threads in a bare, grain-free film, with their lines held at the interface; lines that stand off from the silicon need somewhat less. It is not a design strength. The full set of values is in the numerical output.

Computed values

```
INPUTS (rough material values; h and beta chosen)
Al C11, C12, C44: 108.0 61.0 28.5 GPa
Si C11, C12, C44: 166.0 64.0 80.0 GPa
Al shear modulus 26.50 GPa, Poisson ratio 0.345
Si shear modulus 68.40 GPa, Poisson ratio 0.217
Al lattice constant: 0.405 nm
Burgers vector length b: 0.2864 nm
film thickness h: 500 nm
beta: 2
thermal expansion difference: 20.4 1e-6/K
GEOMETRY, (111) film
cos phi 0.3333, sin phi 0.9428, cos lambda 0.8165
sin phi/(cos phi cos lambda): 3.464
edge part 0.2480 nm, screw part 0.1432 nm, misfit part b_m 0.08267 nm
LINE ENERGY AND THRESHOLD
K_s: 38.2 GPa
K_e: 55.43 GPa
Dundurs second parameter D: 0.0473
K mixed: 51.12 GPa
K in Nix's usual form (film Poisson ratio): 58.32 GPa
ln(beta h/b): 8.158
line energy: 2.722 nJ/m
line energy per length b: 4.86 eV
kT at 300 K: 0.0259 eV
sigma_Y: 65.85 MPa
sigma_Y with Nix's usual K: 75.13 MPa
local thickness exponent: -0.8774
sigma_Y at h = 100 nm: 264.3 MPa
sigma_Y at h = 200 nm: 146.1 MPa
sigma_Y at h = 1000 nm: 35.72 MPa
sigma_Y at h = 2000 nm: 19.26 MPa
Al biaxial modulus: 108.8 GPa
cooling from zero stress to sigma_Y: 29.7 K
CONSTANT IN THE LOGARITHM (core radius b)
beta, uniform medium, mixed line: 1.45
beta, screw, Al on Si: 1.56
NEGLECTED EFFECTS
sigma_Y for beta 1 and 8: 60.3, 77.0 MPa
sigma_Y between anisotropy bounds: 57.2 to 71.2 MPa
sigma_Y, substrate all silica (31 GPa, 0.17): 47.05 MPa
added by 4 nm top oxide (60 GPa, 0.25): 26.1 MPa
grain-wall lines, 1000 nm grains, added/sigma_Y: 1.06
Al modulus loss on warming 100 K (rough): 5 %
plastic strain after 300 K cooling at sigma_Y: 0.552 %
interface line spacing then: 15 nm
cooling past yield until spacing equals h: 8.1 K
```
